# What twisting does to a metal–metal delta bond: test program

```python
"""
Result under test: for two metal d(xy) orbitals facing each other along z, with
one half of the molecule twisted by chi, the overlap and the one-electron
coupling scale as cos(2 chi) and vanish at 45 degrees.  Exchange repulsion does
not vanish there, and the partner orbital d(x2-y2) gains overlap as sin(2 chi).

Symbols: a = d(xy) on metal A; b = d(xy) on metal B turned by chi;
S = <a|b>; t = coupling of the orthogonalized orbitals, including (aa|ab);
U = (aa|aa)-(aa|bb); K = (ab|ab); gap = E(triplet)-E(singlet);
Delta = energy of d(x2-y2) above d(xy).
Model: Mo(II)-Mo(II), frozen Hartree-Fock 4d orbitals of the spherically averaged
ion, frozen sigma2 pi4 bonds, ligands as point charges, two delta electrons.
The triplet is lowest near 45 degrees only because sigma and pi are frozen: full
CI of all eight metal-metal bonding electrons puts the singlet about 0.3 eV below
the triplet at 45 degrees.
Integrals are in hartree and bohr internally; output is in eV and nm.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh
from pyscf import gto, scf, ao2mo

EV = const.physical_constants["Hartree energy in eV"][0]
RY = const.physical_constants["Rydberg constant times hc in eV"][0]
NM = const.physical_constants["Bohr radius"][0] * 1e9

metal_distance_nm = 0.21
ligand_distance_nm = 0.245
lean_deg = 15.0
delta_eV = 3.0
spin_orbit_eV = 0.08
temperature_K = 300.0
R = metal_distance_nm / NM
ligand_distance = ligand_distance_nm / NM
rad = np.deg2rad

# ---------- spherically averaged Mo2+ ion, configuration 4s2 4p6 4d4 ----------
setup = dict(basis="def2-tzvp", ecp="def2-tzvp", unit="Bohr", spin=0, verbose=0)
ion = gto.M(atom=[["Mo", (0.0, 0.0, 0.0)]], charge=2, **setup)
n_ion = ion.nao_nr()
groups, position = {}, 0
for shell in range(ion.nbas):
    l = ion.bas_angular(shell)
    for contraction in range(ion.bas_nctr(shell)):
        for m in range(2 * l + 1):
            groups.setdefault((l, m), []).append(position)
            position += 1
assert position == n_ion

overlap_ion = ion.intor("int1e_ovlp")
core_ion = scf.hf.get_hcore(ion)
eri_ion = ion.intor("int2e", aosym="s8")
occupation = {0: 2.0, 1: 2.0, 2: 4.0 / 5.0}
density = np.zeros((n_ion, n_ion))
converged = False
for cycle in range(300):
    vj, vk = scf.hf.dot_eri_dm(eri_ion, density, hermi=1)
    fock = core_ion + vj - 0.5 * vk
    new_density = np.zeros_like(density)
    orbital = {}
    for (l, m), index in groups.items():
        if l not in occupation:
            continue
        block = np.ix_(index, index)
        vector = eigh(fock[block], overlap_ion[block])[1][:, 0]
        vector = vector * np.sign(vector[np.argmax(abs(vector))])
        full = np.zeros(n_ion)
        full[index] = vector
        orbital[l, m] = full
        new_density += occupation[l] * np.outer(full, full)
    change = abs(new_density - density).max()
    density = 0.5 * density + 0.5 * new_density
    if change < 1e-10:
        converged = True
        break
assert converged

# order of the real d functions: xy, yz, z2, xz, x2-y2
d_xy, d_yz, d_z2, d_xz, d_x2 = [orbital[2, m] for m in range(5)]

# ---------- dimer: frozen electrons and the four delta functions ----------
dimer = gto.M(atom=[["Mo", (0.0, 0.0, 0.0)], ["Mo", (0.0, 0.0, R)]],
              charge=4, **setup)
zero = np.zeros(n_ion)


def on_A(v):
    return np.concatenate([v, zero])


def on_B(v):
    return np.concatenate([zero, v])


overlap_dimer = dimer.intor("int1e_ovlp")
eri_dimer = dimer.intor("int2e", aosym="s8")
frozen = [place(orbital[key]) for place in (on_A, on_B)
          for key in ((0, 0), (1, 0), (1, 1), (1, 2))]
frozen += [on_A(d_z2) + on_B(d_z2), on_A(d_xz) - on_B(d_xz),
           on_A(d_yz) - on_B(d_yz)]
frozen = np.array(frozen).T
metric = frozen.T @ overlap_dimer @ frozen
frozen_density = 2 * frozen @ np.linalg.solve(metric, frozen.T)
frozen_density = 0.5 * (frozen_density + frozen_density.T)
vj, vk = scf.hf.dot_eri_dm(eri_dimer, frozen_density, hermi=1)
field = scf.hf.get_hcore(dimer) + vj - 0.5 * vk

D = np.array([on_A(d_xy), on_A(d_x2), on_B(d_xy), on_B(d_x2)]).T
S4 = D.T @ overlap_dimer @ D
h4 = D.T @ field @ D
g4 = ao2mo.kernel(eri_dimer, D, compact=False).reshape(4, 4, 4, 4)


def charge_ring(radius, height, first_angle):
    """Energy matrix of an electron in the field of four charges -1."""
    total = np.zeros((4, 4))
    for k in range(4):
        angle = first_angle + k * np.pi / 2
        point = (radius * np.cos(angle), radius * np.sin(angle), height)
        with dimer.with_rinv_origin(point):
            total += D.T @ dimer.intor("int1e_rinv") @ D
    return total


ring_radius = ligand_distance * np.cos(rad(lean_deg))
ring_lean = ligand_distance * np.sin(rad(lean_deg))
ring_A = charge_ring(ring_radius, -ring_lean, 0.0)


def frame(chi):
    """Columns: xy and x2-y2 on A, then the same pair on B turned by chi."""
    c, s = np.cos(2 * chi), np.sin(2 * chi)
    W = np.eye(4)
    W[2:, 2:] = [[c, s], [-s, c]]
    return W


def one_electron(chi):
    return h4 + ring_A + charge_ring(ring_radius, R + ring_lean, chi)


def integrals(chi):
    W = frame(chi)[:, [0, 2]]
    g = np.einsum("pqrs,pi,qj,rk,sl->ijkl", g4, W, W, W, W, optimize=True)
    return W.T @ S4 @ W, W.T @ one_electron(chi) @ W, g


def model(chi):
    """Closed-form gap from orthogonalized orbitals."""
    S, h, g = integrals(chi)
    value, vec = np.linalg.eigh(S)
    X = vec @ np.diag(value ** -0.5) @ vec.T
    ho = X @ h @ X
    go = np.einsum("pqrs,pi,qj,rk,sl->ijkl", g, X, X, X, X, optimize=True)
    t = ho[0, 1] + go[0, 0, 0, 1]
    U = go[0, 0, 0, 0] - go[0, 0, 1, 1]
    K = go[0, 1, 0, 1]
    bond = np.sqrt(U * U / 4 + 4 * t * t) - U / 2
    return dict(S=S[0, 1], t=t, th=ho[0, 1], U=U, K=K, bond=bond,
                gap=bond - 2 * K)


# ---------- test: overlap by quadrature with a physically turned orbital ------
x_rho, w_rho = np.polynomial.legendre.leggauss(64)
x_z, w_z = np.polynomial.legendre.leggauss(170)
box = 13.0
rho, w_rho = box * (x_rho + 1) / 2, w_rho * box / 2
z = R / 2 + (box + R / 2) * x_z
w_z = w_z * (box + R / 2)
n_phi = 12
phi = 2 * np.pi * np.arange(n_phi) / n_phi
RHO, Z, PHI = [q.ravel() for q in np.meshgrid(rho, z, phi, indexing="ij")]
weight = (w_rho * rho)[:, None, None] * w_z[None, :, None]
weight = (weight * np.full(n_phi, 2 * np.pi / n_phi)).ravel()


def values(turn, shift):
    points = np.array([RHO * np.cos(PHI - turn), RHO * np.sin(PHI - turn),
                       Z - shift]).T
    return ion.eval_gto("GTOval_sph", np.ascontiguousarray(points)) \
        @ np.array([d_xy, d_x2]).T


left = values(0.0, 0.0)[:, 0] * weight
S0 = S4[0, 2]
quadrature_error = 0.0
for degrees in (0.0, 17.0, 33.0, 45.0, 70.0):
    chi = rad(degrees)
    same, partner = left @ values(chi, R)
    quadrature_error = max(quadrature_error, abs(same - S0 * np.cos(2 * chi)),
                           abs(partner - S0 * np.sin(2 * chi)))
assert quadrature_error < 1e-5 and abs(S0) > 1e-3

# ---------- tests: coupling and repulsion integrals against twist -------------
S_e, h_e, g_e = integrals(0.0)
S_s, h_s, g_s = integrals(np.pi / 4)
mid_radius = 0.30 / NM


def midplane_coupling(chi):
    W = frame(chi)
    return W[:, 0] @ charge_ring(mid_radius, R / 2, chi / 2) @ W[:, 2]


mid_e, mid_s = midplane_coupling(0.0), midplane_coupling(np.pi / 4)
for degrees in (11.0, 28.0, 39.0, 62.0):
    chi = rad(degrees)
    c = np.cos(2 * chi)
    S, h, g = integrals(chi)
    assert abs(h[0, 1] - h_e[0, 1] * c) < 1e-7
    assert abs(g[0, 0, 0, 1] - g_e[0, 0, 0, 1] * c) < 1e-8
    K_law = g_s[0, 1, 0, 1] + (g_e[0, 1, 0, 1] - g_s[0, 1, 0, 1]) * c * c
    assert abs(g[0, 1, 0, 1] - K_law) < 1e-8
    J_mean = (g_e[0, 0, 1, 1] + g_s[0, 0, 1, 1]) / 2
    J_wave = (g_e[0, 0, 1, 1] - g_s[0, 0, 1, 1]) / 2
    assert abs(g[0, 0, 1, 1] - J_mean - J_wave * np.cos(4 * chi)) < 1e-8
    assert abs(midplane_coupling(chi) - mid_s - (mid_e - mid_s) * c) < 1e-8
    t_formula = (h[0, 1] - S[0, 1] * h[0, 0]) / (1 - S[0, 1] ** 2)
    assert abs(model(chi)["th"] - t_formula) < 1e-7
assert g_s[0, 1, 0, 1] > 1e-8 and abs(mid_s) > 1e-6

# ---------- test: gap against full CI in the nonorthogonal product basis ------
for degrees in (0.0, 20.0, 41.0, 45.0):
    S, h, g = integrals(rad(degrees))
    H = np.kron(h, S) + np.kron(S, h) + g.transpose(0, 2, 1, 3).reshape(4, 4)
    M = np.kron(S, S)
    odd = np.array([0.0, 1.0, -1.0, 0.0])
    even = np.array([[1, 0, 0, 0], [0, 1, 1, 0], [0, 0, 0, 1]], float).T
    triplet = (odd @ H @ odd) / (odd @ M @ odd)
    singlet = eigh(even.T @ H @ even, even.T @ M @ even, eigvals_only=True)[0]
    assert abs(triplet - singlet - model(rad(degrees))["gap"]) < 1e-7

eclipsed, staggered = model(0.0), model(np.pi / 4)
assert abs(staggered["t"]) < 1e-7 and eclipsed["t"] < 0
assert staggered["gap"] < 0

# with all four delta functions, symmetry still gives equal pairs at 45 degrees
W = frame(np.pi / 4)
levels = eigh(W.T @ one_electron(np.pi / 4) @ W, W.T @ S4 @ W, eigvals_only=True)
assert abs(levels[1] - levels[0]) < 1e-7 and abs(levels[3] - levels[2]) < 1e-7

# ---------- partner orbital raised by Delta: diagonalization and formula ------
t0 = eclipsed["t"] * EV


def partner_levels(chi, raised):
    c, s = np.cos(2 * chi), np.sin(2 * chi)
    H = np.diag([0.0, raised, 0.0, raised])
    H[:2, 2:] = t0 * np.array([[c, s], [-s, c]])
    H[2:, :2] = H[:2, 2:].T
    return np.linalg.eigvalsh(H)


for raised in (0.0, 1.0, delta_eV):
    for degrees in (0.0, 13.0, 31.0, 45.0):
        c = np.cos(2 * rad(degrees))
        roots = [np.sqrt(max(0.0, raised ** 2 / 4 + t0 ** 2 + sign * raised * t0 * c))
                 for sign in (1, -1)]
        formula = sorted([raised / 2 + sign * r for sign in (1, -1) for r in roots])
        assert np.allclose(partner_levels(rad(degrees), raised), formula, atol=1e-7)

# ---------- twist beyond which the triplet is lower in this two-electron model --
low, high = 0.0, 45.0
for step in range(16):
    middle = (low + high) / 2
    if model(rad(middle))["gap"] > 0:
        low = middle
    else:
        high = middle


def triplet_percent(gap_eV):
    kT = const.k * temperature_K / const.e
    w = 3 * np.exp(-gap_eV / kT)
    return 100 * w / (1 + w)


print(f"Mo-Mo distance: {metal_distance_nm:.3f} nm")
print(f"Mo-ligand distance: {ligand_distance_nm:.3f} nm; lean: {lean_deg:.0f} deg")
print(f"Overlap S at 0 deg: {S0:.5f}")
print(f"Largest quadrature error of cos and sin laws: {quadrature_error:.1e}")
print(f"Coupling t at 0 deg: {t0:.4f} eV = {t0 / RY:.5f} Ry")
print(f"U at 0 deg: {eclipsed['U'] * EV:.3f} eV")
print(f"U at 45 deg: {staggered['U'] * EV:.3f} eV")
print("twist(deg) cos(2chi)  S        t(eV)    bond(eV)  2K(eV)    gap(eV)")
shape_error = 0.0
for degrees in (0.0, 10.0, 20.0, 30.0, 40.0, 45.0):
    r = model(rad(degrees))
    c = np.cos(2 * rad(degrees))
    shape_error = max(shape_error, abs(r["t"] / eclipsed["t"] - c))
    print(f"{degrees:6.1f}    {c:8.5f} {r['S'] + 0.0:8.5f} {r['t'] * EV:9.5f} "
          f"{r['bond'] * EV:9.5f} {2 * r['K'] * EV:9.6f} {r['gap'] * EV:9.6f}")
print(f"Largest departure of t/t(0) from cos(2chi) in table: {shape_error:.5f}")
print(f"Twist beyond which triplet is lower in two-electron model: {high:.2f} deg")
print(f"Triplet share in two-electron model at {temperature_K:.0f} K, 0 deg: "
      f"{triplet_percent(eclipsed['gap'] * EV):.3f} %")
print(f"Triplet share in two-electron model at {temperature_K:.0f} K, 45 deg: "
      f"{triplet_percent(staggered['gap'] * EV):.2f} %")
print("Neglected effects, besides the freezing of sigma and pi electrons:")
half_U = eclipsed["U"] / 2
screened = np.sqrt(half_U ** 2 / 4 + 4 * eclipsed["t"] ** 2) - half_U / 2 \
    - 2 * eclipsed["K"]
print(f"Gap at 0 deg with U halved: {screened * EV:.4f} eV")
h_full = one_electron(0.0)
print(f"Delta from point charges and frozen field: "
      f"{(h_full[1, 1] - h_full[0, 0]) * EV:.3f} eV")
print(f"Delta chosen for partner mixing: {delta_eV:.1f} eV")
for degrees in (0.0, 22.5, 45.0):
    e = partner_levels(rad(degrees), delta_eV)
    print(f"Lower pair at {degrees:.1f} deg: {e[0]:.4f}, {e[1]:.4f} eV; "
          f"splitting {abs(e[1] - e[0]):.4f} eV")
print(f"Estimate t(0)^2/Delta: {t0 ** 2 / delta_eV:.4f} eV")
free = [partner_levels(rad(q), 0.0)[0] for q in (0.0, 45.0)]
print(f"Lowest level for Delta=0 at 0 and 45 deg: {free[0]:.4f}, {free[1]:.4f} eV")
print(f"Spin-orbit constant (rough): {spin_orbit_eV:.2f} eV")
print(f"Spin-orbit shift per electron: {spin_orbit_eV ** 2 / delta_eV:.5f} eV")
print(f"Midplane ring radius: {mid_radius * NM:.2f} nm, four charges of -1")
print(f"Its bare coupling at 0 deg: {mid_e * EV:.5f} eV")
print(f"Its bare coupling at 45 deg: {mid_s * EV:.5f} eV")
print("OK")
```

Running it gives:

```
Mo-Mo distance: 0.210 nm
Mo-ligand distance: 0.245 nm; lean: 15 deg
Overlap S at 0 deg: 0.07165
Largest quadrature error of cos and sin laws: 2.0e-15
Coupling t at 0 deg: -0.7821 eV = -0.05748 Ry
U at 0 deg: 8.465 eV
U at 45 deg: 8.428 eV
twist(deg) cos(2chi)  S        t(eV)    bond(eV)  2K(eV)    gap(eV)
   0.0     1.00000  0.07165  -0.78207   0.27977  0.020252  0.259521
  10.0     0.93969  0.06733  -0.73450   0.24780  0.018103  0.229698
  20.0     0.76604  0.05489  -0.59794   0.16599  0.012690  0.153298
  30.0     0.50000  0.03583  -0.38966   0.07138  0.006582  0.064795
  40.0     0.17365  0.01244  -0.13519   0.00866  0.002623  0.006041
  45.0     0.00000  0.00000  -0.00000   0.00000  0.002081 -0.002081
Largest departure of t/t(0) from cos(2chi) in table: 0.00176
Twist beyond which triplet is lower in two-electron model: 42.48 deg
Triplet share in two-electron model at 300 K, 0 deg: 0.013 %
Triplet share in two-electron model at 300 K, 45 deg: 76.48 %
Neglected effects, besides the freezing of sigma and pi electrons:
Gap at 0 deg with U halved: 0.4950 eV
Delta from point charges and frozen field: 0.525 eV
Delta chosen for partner mixing: 3.0 eV
Lower pair at 0.0 deg: -0.7821, 0.7821 eV; splitting 1.5641 eV
Lower pair at 22.5 deg: -0.6262, 0.4034 eV; splitting 1.0296 eV
Lower pair at 45.0 deg: -0.1916, -0.1916 eV; splitting 0.0000 eV
Estimate t(0)^2/Delta: 0.2039 eV
Lowest level for Delta=0 at 0 and 45 deg: -0.7821, -0.7821 eV
Spin-orbit constant (rough): 0.08 eV
Spin-orbit shift per electron: 0.00213 eV
Midplane ring radius: 0.30 nm, four charges of -1
Its bare coupling at 0 deg: 1.38275 eV
Its bare coupling at 45 deg: -0.02354 eV
OK
```
